# Diffusion barrier and bond energy from two island-density slopes: verification in Python

```python
"""
Result under test: for critical island size i the island density N obeys
    d ln N / d(1/kT) = (i*Ed + Ei)/(i+2),
so regime slopes 0.15 eV (i=1) and 0.35 eV (i=3) on a square lattice give
Ed = 0.45 eV (adatom diffusion barrier) and Eb = 0.20 eV (energy per bond).
Symbols: n1 adatoms per site, N islands per site, D diffusion coefficient in
sites/s, F flux in ML/s, kappa = sigma*D/F, sigma capture number,
y = exp(Eb/kT), Q_k = sum of y**bonds over all shapes of k atoms.
The tests integrate cluster rate equations in coverage, with detachment rates
fixed by detailed balance. No steady state or equilibrium between sizes is
assumed, but all shapes of one size are taken to interconvert quickly. If shapes
changed only by gaining and losing atoms, the working-flux slope at 285 K would
be about 0.03-0.05 eV higher.
The regime slopes need large D/F; the working flux shows the error otherwise.
"""
import numpy as np
from collections import Counter
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

KB = k_joule / charge          # eV/K
SLOPE1, SLOPE3 = 0.15, 0.35    # eV, given data
NU = 1.0e13                    # 1/s
FLUX = 1.0e-3                  # ML/s
LOWFLUX = 1.0e-7               # ML/s, for asymptotic tests
MOBILE_FLUX = 1.0e-10          # ML/s, slower convergence with mobile dimers
COVERAGE = 0.1                 # ML
SIGMA = 3.0                    # constant capture number
SPACING_NM = 0.25
KMAX = 9                       # largest reversible cluster

SQUARE = [(1, 0), (0, 1), (-1, 0), (0, -1)]
TRIANGULAR = SQUARE + [(1, -1), (-1, 1)]


def bond_histograms(neighbours, largest):
    """Count fixed connected shapes of each size by number of bonds."""
    shapes = {frozenset([(0, 0)])}
    result = {1: Counter({0: 1})}
    for size in range(2, largest + 1):
        grown = set()
        for shape in shapes:
            edge = {(a + p, b + q) for a, b in shape
                    for p, q in neighbours} - shape
            for site in edge:
                cells = list(shape) + [site]
                amin = min(c[0] for c in cells)
                bmin = min(c[1] for c in cells)
                grown.add(frozenset((a - amin, b - bmin) for a, b in cells))
        shapes = grown
        counts = Counter()
        for shape in shapes:
            doubled = sum((a + p, b + q) in shape for a, b in shape
                          for p, q in neighbours)
            counts[doubled // 2] += 1
        result[size] = counts
    return result


hist = bond_histograms(SQUARE, KMAX)
hist_tri = bond_histograms(TRIANGULAR, 3)
bonds3 = max(hist[3])
bonds3_tri = max(hist_tri[3])
assert len(hist[3]) == 1       # straight and bent trimers: same bond number

# Inversion of the two slopes as a linear system for (Ed, Eb)
matrix = np.array([[1 / 3, 0.0], [3 / 5, bonds3 / 5]])
ED, EB = np.linalg.solve(matrix, [SLOPE1, SLOPE3])
E3 = bonds3 * EB
assert abs(ED - 0.45) < 1e-12 and abs(EB - 0.20) < 1e-12
inverse = np.linalg.inv(matrix)


def equilibrium_count(length):
    """Trimer equilibrium factor from all three-atom states on a torus."""
    sites = length**2
    row, col = np.divmod(np.arange(sites), length)
    dr = np.abs(row[:, None] - row[None, :])
    dc = np.abs(col[:, None] - col[None, :])
    adjacent = (np.minimum(dr, length - dr)
                + np.minimum(dc, length - dc)) == 1
    i, j = np.triu_indices(sites - 1, 1)
    i, j = i + 1, j + 1
    bonds = (adjacent[0, i].astype(int) + adjacent[0, j] + adjacent[i, j])
    joined, separate = np.sum(bonds == 2), np.sum(bonds == 0)
    return sites**2 * joined / (6 * separate)


c3_small, c3_large = equilibrium_count(12), equilibrium_count(24)
c3 = hist[3][bonds3]
# finite-area exclusion falls as 1/area, hence a factor of about four
assert abs(c3_large / c3 - 1) < 0.04
assert abs(c3_large - c3) < abs(c3_small - c3) / 3.5


def partition(size, y):
    return sum(c * y**b for b, c in hist[size].items())


def grow(temp, flux, kmax, dimer_ratio=0.0, reversible=True,
         adatom_cost=True):
    """Integrate densities of sizes 1..kmax and of all larger islands.

    adatom_cost=False, used with kmax=1 only, forms dimers without
    removing their two atoms from the adatom population.
    """
    beta = 1 / (KB * temp)
    kappa = SIGMA * NU / 4 * np.exp(-beta * ED) / flux
    y = np.exp(beta * EB)
    q = np.array([partition(s, y) for s in range(1, kmax + 1)])
    back = np.zeros(kmax)
    if reversible:
        back[:-1] = kappa * q[:-1] / q[1:]
    stoich = np.zeros((kmax + 1, kmax))
    for j in range(kmax):
        stoich[j, j] -= 1
        stoich[0, j] -= 1
        stoich[j + 1, j] += 1
    if not adatom_cost:
        assert kmax == 1
        stoich[0, 0] = 0
    idx = np.arange(kmax)

    def rate(_, x):
        current = kappa * x[0] * x[:-1] - back * x[1:]
        out = stoich @ current
        out[0] += 1 - kappa * x[0] * x[-1]
        if dimer_ratio:
            out[1] -= dimer_ratio * kappa * x[1] * x[-1]
        return out

    def jacobian(_, x):
        dj = np.zeros((kmax, kmax + 1))
        dj[idx, idx] += kappa * x[0]
        dj[:, 0] += kappa * x[:-1]
        dj[idx, idx + 1] -= back
        jac = stoich @ dj
        jac[0, 0] -= kappa * x[-1]
        jac[0, -1] -= kappa * x[0]
        if dimer_ratio:
            jac[1, 1] -= dimer_ratio * kappa * x[-1]
            jac[1, -1] -= dimer_ratio * kappa * x[1]
        return jac

    sol = solve_ivp(rate, (0, COVERAGE), np.zeros(kmax + 1), method="LSODA",
                    jac=jacobian, rtol=1e-8, atol=1e-17, first_step=1e-10)
    assert sol.success
    x = sol.y[:, -1]
    return dict(x=x, islands=x[1:].sum(), kappa=kappa, back=back, q=q, y=y)


def local_slope(temp, flux, kmax, **options):
    low = grow(temp - 1, flux, kmax, **options)["islands"]
    high = grow(temp + 1, flux, kmax, **options)["islands"]
    return np.log(low / high) / (1 / (KB * (temp - 1)) - 1 / (KB * (temp + 1)))


# Asymptotic slopes, flux exponents and absolute densities
TEST_T = {1: 210.0, 3: 300.0}
asym, exponent, density_ratio = {}, {}, {}
for crit, target in ((1, SLOPE1), (3, SLOPE3)):
    asym[crit] = local_slope(TEST_T[crit], LOWFLUX, crit)
    run = grow(TEST_T[crit], LOWFLUX, crit)
    run2 = grow(TEST_T[crit], 2 * LOWFLUX, crit)
    exponent[crit] = np.log(run2["islands"] / run["islands"]) / np.log(2)
    law = ((crit + 2) * run["q"][crit - 1] * COVERAGE
           / run["kappa"]**crit)**(1 / (crit + 2))
    density_ratio[crit] = run["islands"] / law
    assert abs(asym[crit] - target) < 0.003
    assert abs(exponent[crit] - crit / (crit + 2)) < 0.01
    assert abs(density_ratio[crit] - 1) < 0.02

# Greatest share of size two among the first three nucleation resistances
x_scan = np.logspace(-3, 3, 20001)       # x = y*n1
c2 = hist[2][1]
resist = np.array([np.ones_like(x_scan), 1 / (c2 * x_scan),
                   1 / (c3 * x_scan**2)])
share2 = np.max(resist[1] / resist.sum(axis=0))
assert abs(share2 - np.sqrt(1.5) / (2 + np.sqrt(1.5))) < 1e-5

# At low flux the same fully reversible chain must come near both ideal slopes,
# each at one chosen temperature; this does not test for a plateau in the slope
CHAIN_T1, CHAIN_T3 = 180, 230
chain1 = local_slope(CHAIN_T1, LOWFLUX, KMAX)
chain3 = local_slope(CHAIN_T3, LOWFLUX, KMAX)
assert abs(chain1 - SLOPE1) < 0.02
assert abs(chain3 - SLOPE3) < 0.02
ed_chain, eb_chain = inverse @ [chain1, chain3]

# Fully reversible chain at the working flux
temps = [200, 220, 240, 260, 280, 300, 320]
slopes = [local_slope(t, FLUX, KMAX) for t in temps]
assert slopes[-1] > 0.36                  # larger critical sizes take over


def window_slope(window):
    beta = [1 / (KB * t) for t in window]
    logs = [np.log(grow(t, FLUX, KMAX)["islands"]) for t in window]
    return np.polyfit(beta, logs, 1)[0]


COLD, WARM = (200, 210, 220), (275, 285, 295)
fit1, fit3 = window_slope(COLD), window_slope(WARM)
assert abs(fit3 - SLOPE3) < 0.03
assert fit1 < SLOPE1 - 0.01               # D/F too small for the ideal law
ed_fit, eb_fit = inverse @ [fit1, fit3]
chain_shift = local_slope(285, FLUX, KMAX) - local_slope(285, FLUX, KMAX - 2)
assert abs(chain_shift) < 0.01

# Cause of the cold error: adatoms spent on forming dimers
fixed_work = local_slope(210, FLUX, 1)
free_dimers = local_slope(210, FLUX, 1, adatom_cost=False)
assert fixed_work < SLOPE1 - 0.015
assert abs(free_dimers - SLOPE1) < 0.01

cold, warm = grow(210, FLUX, KMAX), grow(285, FLUX, KMAX)
n1 = warm["x"][0]
sizes = np.arange(1, KMAX + 1)
resistance = 1 / (warm["kappa"] * warm["q"] * n1**(sizes + 1))
shares = resistance / resistance.sum()
current3 = (warm["kappa"] * n1 * warm["x"][2]
            - warm["back"][2] * warm["x"][3])
current_ratio = current3 * resistance.sum()
assert abs(current_ratio - 1) < 0.05      # small lag of a slowly falling rate
assert np.argmax(shares) == 2

# Mobile dimers with the same barrier as adatoms: slope (Ed+Edimer)/5
mobile_limit = local_slope(210, MOBILE_FLUX, 2, dimer_ratio=1.0,
                           reversible=False)
assert abs(mobile_limit - 2 * ED / 5) < 0.006
mobile_work = local_slope(210, FLUX, 2, dimer_ratio=1.0, reversible=False)
dimer_min = ED + KB * 210 * np.log(cold["islands"] / cold["x"][0])


def capture_drift(crit, slope, temp, islands):
    """Slope shift if the small-cluster capture number goes as 1/ln(1/N)."""
    drive = (crit + 2) * slope
    beta0, log0 = 1 / (KB * temp), np.log(islands)
    const = (crit + 2) * log0 + np.log(-log0) - drive * beta0

    def root(beta):
        return brentq(lambda u: (crit + 2) * u + np.log(-u) - const
                      - drive * beta, log0 - 1, log0 + 1, xtol=1e-13)

    step = 0.01
    numeric = (root(beta0 + step) - root(beta0 - step)) / (2 * step)
    formula = drive / (crit + 2 + 1 / log0)
    assert abs(numeric - formula) < 1e-5
    return numeric - slope


drift1 = capture_drift(1, SLOPE1, 210, cold["islands"])
drift3 = capture_drift(3, SLOPE3, 285, warm["islands"])
drift_ed, drift_eb = inverse @ [drift1, drift3]
desorb_min = KB * 285 * np.log(NU * n1 / (0.01 * FLUX))
per_cm2 = 1 / (SPACING_NM * 1e-7)**2

print(f"Given slopes i=1, i=3: {SLOPE1:.2f}, {SLOPE3:.2f} eV")
print(f"Diffusion barrier Ed: {ED:.3f} eV")
print(f"Trimer binding E3: {E3:.3f} eV; bonds: {bonds3}")
print(f"Bond energy Eb: {EB:.3f} eV")
print(f"Eb if trimer has {bonds3_tri} bonds (triangular): "
      f"{E3 / bonds3_tri:.3f} eV")
print(f"Weights of s1, s3 in Eb: {inverse[1, 0]:.2f}, {inverse[1, 1]:.2f}")
print(f"Worst Eb error for 0.01 eV slope errors: "
      f"{0.01 * np.abs(inverse[1]).sum():.3f} eV")
print("Most bonds, sizes 1-9:", *[max(hist[s]) for s in sizes])
print(f"Trimer placements per site: {c3}")
print(f"Same from 12x12, 24x24 lattice: {c3_small:.3f}, {c3_large:.3f}")
print(f"Inputs: nu {NU:.0e} 1/s, flux {FLUX:.0e} ML/s")
print(f"Inputs: coverage {COVERAGE:.1f} ML, capture number {SIGMA:.1f}")
print(f"Input: site spacing {SPACING_NM:.2f} nm")
print(f"Low test flux: {LOWFLUX:.0e} ML/s")
for crit in (1, 3):
    print(f"i={crit}, {TEST_T[crit]:.0f} K: slope {asym[crit]:.4f} eV, "
          f"flux exponent {exponent[crit]:.4f}")
    print(f"i={crit}: density, integrated/law: {density_ratio[crit]:.4f}")
print(f"Largest share of size 2 in resistance: {share2:.3f}")
print(f"Full chain, low flux, {CHAIN_T1} K: slope {chain1:.4f} eV")
print(f"Full chain, low flux, {CHAIN_T3} K: slope {chain3:.4f} eV")
print(f"Inferred at low flux: Ed {ed_chain:.3f} eV, Eb {eb_chain:.3f} eV")
for t, s in zip(temps, slopes):
    print(f"Full chain, working flux, {t} K: slope {s:.3f} eV")
print(f"Working-flux fit {COLD[0]}-{COLD[-1]} K: {fit1:.4f} eV")
print(f"Working-flux fit {WARM[0]}-{WARM[-1]} K: {fit3:.4f} eV")
print(f"Naively inferred: Ed {ed_fit:.3f} eV, Eb {eb_fit:.3f} eV")
print(f"Stable dimers, working flux, 210 K: slope {fixed_work:.4f} eV")
print(f"Same without adatom cost of dimers: {free_dimers:.4f} eV")
print(f"Slope shift at 285 K, chain 7 to 9: {chain_shift:.5f} eV")
for t, run in ((210, cold), (285, warm)):
    print(f"{t} K: N {run['islands']:.3e} per site = "
          f"{run['islands'] * per_cm2:.2e} cm^-2")
    print(f"{t} K: adatoms {run['x'][0]:.3e} per site, y {run['y']:.3e}")
print("285 K resistance shares, sizes 1-5:",
      *[f"{s:.3f}" for s in shares[:5]])
print(f"285 K shares, sizes 6-9 together: {shares[5:].sum():.4f}")
print(f"285 K nucleation rate, integrated/series: {current_ratio:.4f}")
print(f"Mobile dimers, {MOBILE_FLUX:.0e} ML/s, 210 K: "
      f"slope {mobile_limit:.4f} eV")
print(f"Mobile dimers, working flux, 210 K: slope {mobile_work:.4f} eV")
print(f"Dimer barrier where mobility matters, 210 K: {dimer_min:.3f} eV")
print(f"Capture drift of slopes i=1, i=3: {drift1:.4f}, {drift3:.4f} eV")
print(f"Resulting shift of Ed, Eb: {drift_ed:.3f}, {drift_eb:.3f} eV")
print(f"Desorption energy for 1% loss at 285 K: {desorb_min:.3f} eV")
print("PASS")
```

Output:

```
Given slopes i=1, i=3: 0.15, 0.35 eV
Diffusion barrier Ed: 0.450 eV
Trimer binding E3: 0.400 eV; bonds: 2
Bond energy Eb: 0.200 eV
Eb if trimer has 3 bonds (triangular): 0.133 eV
Weights of s1, s3 in Eb: -4.50, 2.50
Worst Eb error for 0.01 eV slope errors: 0.070 eV
Most bonds, sizes 1-9: 0 1 2 4 5 7 8 10 12
Trimer placements per site: 6
Same from 12x12, 24x24 lattice: 6.675, 6.159
Inputs: nu 1e+13 1/s, flux 1e-03 ML/s
Inputs: coverage 0.1 ML, capture number 3.0
Input: site spacing 0.25 nm
Low test flux: 1e-07 ML/s
i=1, 210 K: slope 0.1488 eV, flux exponent 0.3304
i=1: density, integrated/law: 0.9920
i=3, 300 K: slope 0.3498 eV, flux exponent 0.5998
i=3: density, integrated/law: 1.0000
Largest share of size 2 in resistance: 0.380
Full chain, low flux, 180 K: slope 0.1526 eV
Full chain, low flux, 230 K: slope 0.3447 eV
Inferred at low flux: Ed 0.458 eV, Eb 0.175 eV
Full chain, working flux, 200 K: slope 0.115 eV
Full chain, working flux, 220 K: slope 0.139 eV
Full chain, working flux, 240 K: slope 0.183 eV
Full chain, working flux, 260 K: slope 0.273 eV
Full chain, working flux, 280 K: slope 0.325 eV
Full chain, working flux, 300 K: slope 0.362 eV
Full chain, working flux, 320 K: slope 0.433 eV
Working-flux fit 200-220 K: 0.1269 eV
Working-flux fit 275-295 K: 0.3329 eV
Naively inferred: Ed 0.381 eV, Eb 0.261 eV
Stable dimers, working flux, 210 K: slope 0.1265 eV
Same without adatom cost of dimers: 0.1514 eV
Slope shift at 285 K, chain 7 to 9: -0.00003 eV
210 K: N 1.156e-02 per site = 1.85e+13 cm^-2
210 K: adatoms 6.556e-04 per site, y 6.307e+04
285 K: N 5.388e-04 per site = 8.62e+11 cm^-2
285 K: adatoms 2.259e-05 per site, y 3.441e+03
285 K resistance shares, sizes 1-5: 0.027 0.175 0.752 0.017 0.027
285 K shares, sizes 6-9 together: 0.0009
285 K nucleation rate, integrated/series: 1.0006
Mobile dimers, 1e-10 ML/s, 210 K: slope 0.1789 eV
Mobile dimers, working flux, 210 K: slope 0.1504 eV
Dimer barrier where mobility matters, 210 K: 0.502 eV
Capture drift of slopes i=1, i=3: 0.0121, 0.0096 eV
Resulting shift of Ed, Eb: 0.036, -0.031 eV
Desorption energy for 1% loss at 285 K: 0.755 eV
PASS
```
